# From Ohm's law to space-charge-limited current in an n⁺νn⁺ layer

A lightly doped n-type layer (the ν layer) of thickness $L$ lies between two n⁺ contacts. The goal is its current–voltage curve when the negative contact can inject electrons freely. The route has three parts: the full solution of the drift model, its two limits, and a regional approximation that is then compared with the full solution. At each **Predict** prompt, write down your answer before reading on.

## 1. Premises and signs

The model rests on these premises:

1. The problem is one-dimensional and steady.
2. Electrons carry all the current. There are no traps and no holes.
3. The current is pure drift with a constant mobility $\mu$. Diffusion is left out.
4. Ionised donors form a uniform fixed charge density $+qn_0$, where $n_0$ is the thermal electron density of the neutral layer and $q>0$ is the elementary charge.
5. The injecting contact is an unlimited reservoir, expressed by a vanishing field at its edge.

Put $x=0$ at the negative contact (cathode) and $x=L$ at the positive one (anode). The electric field points from anode to cathode, so its $x$ component is negative. Let $E(x)\ge 0$ be its magnitude, $J>0$ the magnitude of the current density, and $V>0$ the potential of the anode relative to the cathode. With $\varepsilon$ the permittivity of the layer,

$$J=qn\mu E,\qquad \frac{dE}{dx}=\frac{q(n-n_0)}{\varepsilon},\qquad E(0)=0,\qquad V=\int_0^L E\,dx .$$

The second relation is Gauss's law. The charge density is $q(n_0-n)$, and replacing the field component by minus its magnitude reverses the sign.

**Predict.** What does $E(0)=0$ imply for $n(0)$, given that $J$ is the same at every $x$?

Since $n=J/(q\mu E)$, the density grows without bound as $x\to0$. This is how the model represents the unlimited reservoir.

## 2. One variable instead of two

If the electron density were $n_0$, the current $J$ would require the field

$$E_1=\frac{J}{qn_0\mu}.$$

Measure the actual field in this unit:

$$u(x)=\frac{E(x)}{E_1}=\frac{n_0}{n(x)} .$$

The second equality follows from $J=qn\mu E=qn_0\mu E_1$. One variable therefore describes both the field and the density.

**Predict.** Insert $E=E_1u$ and $n=n_0/u$ into Gauss's law. Which combination of parameters has the dimension of a length?

The substitution gives

$$E_1\frac{du}{dx}=\frac{qn_0}{\varepsilon}\left(\frac1u-1\right).$$

Dividing by $E_1$ yields

$$\frac{du}{dx}=\frac{1-u}{X\,u},\qquad X=\frac{\varepsilon E_1}{qn_0}=\frac{\varepsilon J}{q^2n_0^2\mu}.$$

The length $X$ is proportional to the current.

## 3. Integrating for position

**Predict.** The equation is separable. Does $u$ reach 1 at a finite distance from the cathode?

Separate the variables and integrate from $u=0$ at $x=0$:

$$\frac{x}{X}=\int_0^{u}\frac{s}{1-s}\,ds=\int_0^u\left(\frac1{1-s}-1\right)ds=-u-\ln(1-u)\equiv G(u).$$

As $u\to1$ the logarithm diverges, so $u=1$ would need infinite $x$. Hence $0<u<1$ at every finite $x>0$: the electron density stays above $n_0$ and the field stays below $E_1$.

The relation can be inverted. Exponentiating $x/X=-u-\ln(1-u)$ gives

$$(1-u)\,e^{-(1-u)}=e^{-1-x/X}.$$

The principal Lambert function $W_0$ satisfies $W_0(z)e^{W_0(z)}=z$ with $W_0\ge-1$. Because $-(1-u)$ lies between $-1$ and 0, it is the value on this branch, and

$$u(x)=1+W_0\!\left(-e^{-1-x/X}\right).$$

At the anode write $u_L=u(L)=n_0/n(L)$. Then

$$\boxed{L=X\left[-u_L-\ln(1-u_L)\right]}$$

Since $G'(u)=u/(1-u)>0$, and $G$ runs from 0 to infinity as $u$ runs from 0 to 1, each current fixes one value of $u_L$.

## 4. Integrating for voltage

**Predict.** The field is simple in $u$ but less so in $x$. Which integration variable should be used for $V$?

Use $u$. From the separated equation, $dx=X\,u\,du/(1-u)$, so

$$V=E_1X\int_0^{u_L}\frac{u^2}{1-u}\,du .$$

Polynomial division gives $u^2/(1-u)=1/(1-u)-1-u$. Therefore

$$\boxed{V=E_1X\left[-\frac{u_L^2}{2}-u_L-\ln(1-u_L)\right]}$$

The bracket is $H(u_L)=G(u_L)-u_L^2/2$. With $XG(u_L)=L$, the same result reads

$$V=E_1\left(L-\frac{u_L^2X}{2}\right).$$

The first term is the ohmic voltage for the current $J$. The second is the reduction caused by the injected electrons.

## 5. A curve without material parameters

Define a voltage and a current density that do not depend on the bias:

$$V_0=\frac{qn_0L^2}{\varepsilon},\qquad J_0=\frac{q^2n_0^2\mu L}{\varepsilon},\qquad w=\frac{V}{V_0},\qquad j=\frac{J}{J_0}=\frac XL .$$

Because $E_1=qn_0X/\varepsilon$, we have $E_1X=V_0\,j^2$. The boxed equations become

$$j=\frac1{G(u_L)},\qquad w=\frac{H(u_L)}{G(u_L)^2}.$$

Running $u_L$ from 1 down to 0 traces the curve from zero current upward.

**Predict.** Could two different currents belong to the same voltage?

Differentiate $w$, using $G'=u/(1-u)$ and $H'=u^2/(1-u)$:

$$\frac{dw}{du}=\frac{u}{1-u}\,\frac{uG-2H}{G^3}.$$

The power series of the logarithm gives $G=\sum_{k\ge2}u^k/k$ and $H=\sum_{k\ge3}u^k/k$. Thus

$$uG-2H=\sum_{k\ge3}u^k\left(\frac1{k-1}-\frac2k\right)=-\sum_{k\ge3}\frac{k-2}{k(k-1)}\,u^k<0 .$$

So $w$ falls as $u_L$ rises. Since $j=1/G$ also falls as $u_L$ rises, voltage and current increase together, and each voltage has one current.

## 6. The two limits and their crossing

### Low current

**Predict.** At fixed $L$, let $J\to0$. Where does $u_L$ go, and what becomes of the term $u_L^2X/2$?

As $J\to0$, the ratio $L/X$ grows without bound, so $u_L\to1$. The equation for $L$ gives

$$1-u_L=e^{-u_L-L/X}<e^{-L/X}.$$

Replacing $u_L^2$ by 1 in the voltage therefore leaves a difference bounded by

$$0<V-E_1\left(L-\frac X2\right)=\frac{E_1X(1-u_L^2)}2<E_1X\,e^{-L/X},$$

where the last step uses $(1+u_L)/2<1$. The low-current form is

$$V\simeq E_1\left(L-\frac X2\right),\qquad\text{or}\qquad w\simeq j-\frac{j^2}{2}.$$

To leading order $V=E_1L$, which is Ohm's law:

$$J_\Omega=\frac{qn_0\mu V}{L}.$$

Inverting to the next order gives $j=w+w^2/2+\dots$, and hence $J=J_\Omega(1+w/2+\dots)$.

### High current

**Predict.** Now let $J\to\infty$ at fixed $L$. Which terms of $G$ and $H$ survive?

Here $L/X\to0$, so $u_L\to0$. The leading terms are $G\to u_L^2/2$ and $H\to u_L^3/3$. Consequently

$$j\to\frac{2}{u_L^2},\qquad w\to\frac{4}{3u_L},\qquad \frac{j}{w^2}\to\frac98 .$$

Restoring units with $J_0/V_0^2=\varepsilon\mu/L^3$ gives the Mott–Gurney law:

$$J_{MG}=\frac98\,\varepsilon\mu\frac{V^2}{L^3}.$$

The thermal density has cancelled.

### Crossover voltage

**Predict.** One limit is linear in $V$ and the other quadratic. At which nonzero voltage do they meet, and does the mobility matter?

Setting $J_\Omega=J_{MG}$ gives

$$\frac{qn_0\mu V_x}{L}=\frac98\,\varepsilon\mu\frac{V_x^2}{L^3}
\quad\Longrightarrow\quad
\boxed{V_x=\frac{8qn_0L^2}{9\varepsilon}}$$

The mobility cancels. In scaled form, $w_x=8/9$.

## 7. The regional approximation

The regional approximation replaces the smooth density profile by two simpler pieces:

- **Region I, next to the cathode:** $n>n_0$, and the fixed charge is dropped from Gauss's law, so $dE/dx=qn/\varepsilon$.
- **Region II, up to the anode:** once $n$ has fallen to $n_0$, it is held at $n_0$. The layer is neutral there and the field is constant.

**Predict.** Find the boundary $x_1$ between the regions in units of $X$.

In region I, inserting $n=J/(q\mu E)$ gives

$$E\frac{dE}{dx}=\frac{J}{\varepsilon\mu}\quad\Longrightarrow\quad E^2=\frac{2Jx}{\varepsilon\mu}.$$

From the definitions, $J/(\varepsilon\mu)=E_1^2/X$. Therefore $E=E_1\sqrt{2x/X}$. The density equals $n_0$ when $E=E_1$, which happens at

$$x_1=\frac X2 .$$

If $x_1\le L$, that is $j\le2$, the two regions contribute

$$V_I=E_1\int_0^{X/2}\sqrt{\frac{2x}{X}}\,dx=\frac{E_1X}{3},\qquad V_{II}=E_1\left(L-\frac X2\right).$$

Their sum is

$$\boxed{V_R=E_1\left(L-\frac X6\right)\quad (X\le2L)}$$

or $w=j-j^2/6$. If $X>2L$, region I fills the layer. Integrating its field from 0 to $L$ gives

$$V_R=\frac23L\sqrt{\frac{2JL}{\varepsilon\mu}},$$

which is the Mott–Gurney law again. The two branches join at $j=2$, where both give $w=4/3$, or $V=3V_x/2$.

## 8. Comparing the two solutions

Both solutions give Ohm's law to leading order at low current. They differ in the first correction: $X/2$ in the full solution against $X/6$ in the regional one.

**Predict.** Why is the regional correction smaller? Consider the area between the constant field $E_1$ and the actual field.

That area is the voltage reduction $\int(E_1-E)\,dx$. For the full solution in the low-current limit, $u$ runs up to 1:

$$E_1X\int_0^1(1-u)\frac{u}{1-u}\,du=E_1X\int_0^1u\,du=\frac{E_1X}{2}.$$

For the regional field the area ends at $x=X/2$:

$$E_1\int_0^{X/2}\left(1-\sqrt{\frac{2x}{X}}\right)dx=E_1\left(\frac X2-\frac X3\right)=\frac{E_1X}{6}.$$

The regional field is too high inside region I, where the fixed charge was dropped, and also beyond it, where the remaining injected electrons were dropped. The correction comes out too small by a factor of three.

**Predict.** At a given voltage, which solution has the larger current?

Start with a given current. In the full solution the fixed charge lowers the field gradient, so

$$\frac{d(E^2)}{dx}=\frac{2J}{\varepsilon\mu}-\frac{2qn_0E}{\varepsilon}<\frac{2J}{\varepsilon\mu}\qquad(x>0).$$

Integration gives $E<E_1\sqrt{2x/X}$ for $x>0$. Section 3 gave $E<E_1$. The full field thus lies below the regional field, which is the smaller of these two bounds. It follows that $V<V_R$ at equal current.

The regional voltage rises with current: $dw/dj=1-j/3>0$ for $j\le2$, and $w\propto\sqrt j$ above. To bring $V_R$ down to the voltage of the full solution, the regional current must be lowered. At equal voltage, the full solution has the larger current.

## 9. Numerical illustration: a silicon ν layer at crossover

Take $n_0=$ 10¹² cm⁻³ and $L=$ 50 µm. The static dielectric constant of silicon is 11.7 at 300 K (compiled value, Ioffe Institute). The mobility is an assumed model parameter, $\mu=$ 1000 cm² V⁻¹ s⁻¹.

The voltage scale is $V_0=$ 3.87 V, and the crossover lies at

$$V_x=\frac89V_0,$$

which is 3.44 V. Apply this voltage.

**Predict.** Ohm's law and the Mott–Gurney law give equal currents here. Will the full solution equal that common value?

It must exceed it, because $E<E_1$ gives $V<E_1L$ at the current that actually flows, and hence $J>J_\Omega$. To find its value, solve

$$\frac{H(u_L)}{G(u_L)^2}=\frac89 .$$

The root is $u_L=$ 0.7456, so the electron density at the anode is 1.34 times $n_0$. Then $j=1/G(u_L)=$ 1.604, and $X=jL=$ 80.2 µm.

For the regional solution, $j-j^2/6=8/9$ has the root below 2

$$j_R=3-\sqrt{\frac{11}{3}},$$

which equals 1.085. Multiplying each scaled current by $J_0=$ 0.124 A cm⁻² gives the model's current densities:

| Description at $V_x$ | $J$ (A cm⁻²) | $J/J_\Omega$ |
|---|---:|---:|
| Ohm's law, equal to Mott–Gurney | 0.110 | 1 |
| Regional approximation | 0.134 | 1.22 |
| Full solution | 0.199 | 1.80 |

The current densities scale with the assumed mobility, while $V_x$ and the ratios in the last column do not depend on it. At the crossover voltage, the regional current lies 32.4 % below that of the full drift solution.